# Why a Fitted One-Third Exponent Does Not Prove Anomalous Heat Conduction: a numerical check

```python
# RESULT UNDER TEST: ordinary conduction with apparent conductivity
#   k(L) = k_inf * L / (L + lam)
# has local slope d ln k / d ln L = lam/(L+lam), equal to 1/3 at L = 2*lam,
# so a fitted exponent near 1/3 does not prove anomalous conduction.
# L: length; lam: backscattering mean free path; k_inf: long-length limit;
# Lambda: path between direction-randomizing collisions.
# Apparent conductivity uses the temperature difference of the reservoirs.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, toeplitz
from scipy.optimize import brentq
from scipy.special import expn
from scipy.stats import chi2, ncx2

rng = np.random.default_rng(12345)


def local_slope(func, length, step=1e-2):
    """Central difference of ln(func) with respect to ln(length)."""
    up, down = func(length * np.exp(step)), func(length * np.exp(-step))
    return (np.log(up) - np.log(down)) / (2 * step)


def two_flux_transmission(length, lam, barrier=1.0):
    """Solve the two-flux equations; equal barriers may sit at both ends."""
    wire = expm(np.array([[-1.0, 1.0], [-1.0, 1.0]]) * length / lam)
    t, r = barrier, 1.0 - barrier
    wall = np.array([[t * t - r * r, r], [-r, 1.0]]) / t
    total = wall @ wire @ wall
    reflected = -total[1, 0] / total[1, 1]
    return total[0, 0] + total[0, 1] * reflected


def random_flight_transmission(length, dimension, count=200000):
    """Random flights; length is in units of Lambda."""
    x = np.zeros(count)
    mu = np.ones(count) if dimension == 1 else np.sqrt(rng.random(count))
    passed = 0
    while x.size:
        x = x + mu * rng.exponential(size=x.size)
        passed += np.count_nonzero(x > length)
        x = x[(x >= 0) & (x <= length)]
        if dimension == 1:
            mu = rng.choice([-1.0, 1.0], size=x.size)
        else:
            mu = rng.uniform(-1, 1, size=x.size)
    return passed / count


def slab_transmission(length, cells=800):
    """Integral equation for isotropic scattering in three dimensions."""
    h = length / cells
    edges = np.linspace(0, length, cells + 1)
    centres = (edges[:-1] + edges[1:]) / 2
    m = np.arange(1, cells)
    kernel = np.empty(cells)
    kernel[0] = 1 - expn(2, h / 2)
    kernel[1:] = 0.5 * (expn(2, (m - 0.5) * h) - expn(2, (m + 0.5) * h))
    density = np.linalg.solve(np.eye(cells) - toeplitz(kernel),
                              0.5 * expn(2, centres))
    return 1 - 2 * np.sum(density * (expn(3, edges[:-1]) - expn(3, edges[1:])))


# ---------- rough inputs of a narrow cobalt line ----------
temperature = 300.0            # K
resistivity = 1.0e-7           # ohm m
Lambda = 7.5                   # nm
side = 20e-9                   # m
lam = 4 * Lambda / 3           # nm
lorenz = np.pi**2 / 3 * (const.k / const.e)**2
k_inf = lorenz * temperature / resistivity

# Lorenz number from the thermal average of the squared energy
lorenz_integral = quad(lambda x: x * x / (4 * np.cosh(x / 2)**2), -60, 60,
                       points=[0])[0]
assert abs(lorenz_integral * (const.k / const.e)**2 / lorenz - 1) < 1e-8


def k_wire(length):
    return k_inf * length / lam * two_flux_transmission(length, lam)


# ---------- transmission, slope and curvature ----------
for length in (1.0, 20.0, 300.0):
    assert abs(two_flux_transmission(length, lam) * (lam + length) / lam - 1) < 1e-8
flight_1d = random_flight_transmission(4.0, 1)
assert abs(flight_1d - 2 / (2 + 4.0)) < 0.005       # over four standard errors
slope_mid = local_slope(k_wire, 2 * lam)
assert abs(slope_mid - 1 / 3) < 1e-4
step = 0.02
curvature = (np.log(k_wire(2 * lam * np.exp(step))) - 2 * np.log(k_wire(2 * lam))
             + np.log(k_wire(2 * lam * np.exp(-step)))) / step**2
assert abs(curvature + 2 / 9) < 1e-3

# ---------- three-dimensional angular distribution ----------
slab_mid = slab_transmission(8 / 3)
flight_3d = random_flight_transmission(8 / 3, 3)
assert abs(slab_mid - flight_3d) < 0.005
resistance_growth = (1 / slab_transmission(12.0) - 1 / slab_transmission(8.0)) / 4
assert abs(resistance_growth - 0.75) < 0.003        # lam = 4 Lambda / 3
slope_3d = 1 + local_slope(slab_transmission, 8 / 3)
slope_3d_fine = 1 + local_slope(lambda z: slab_transmission(z, 1600), 8 / 3)
assert abs(slope_3d_fine - slope_3d) < 1e-3
assert abs(slope_3d_fine - 1 / 3) < 0.03            # interpolation is approximate

# ---------- power-law fit over one decade ----------
half = np.log(10) / 2
lengths = 2 * lam * np.exp(np.linspace(-half, half, 9))
log_l = np.log(lengths)
k_data = np.array([k_wire(z) for z in lengths])
log_k = np.log(k_data)
fit = np.polyfit(log_l, log_k, 1)
residual = log_k - np.polyval(fit, log_l)
r_squared = 1 - np.sum(residual**2) / np.sum((log_k - log_k.mean())**2)
assert abs(fit[0] - 1 / 3) < 0.03

dense_u = np.linspace(-half, half, 2001)
dense_k = np.array([k_wire(2 * lam * np.exp(u)) for u in dense_u])
dense_fit = np.polyfit(dense_u, np.log(dense_k), 1)[0]
averaged_slope = 3 / (4 * half**3) * quad(
    lambda u: (half**2 - u**2) / (1 + 2 * np.exp(u)), -half, half)[0]
assert abs(dense_fit - averaged_slope) < 1e-3

# ---------- can noisy data reject the power law? ----------
design = np.column_stack([np.ones(9), log_l])
remove_fit = np.eye(9) - design @ np.linalg.pinv(design)
limit = chi2.ppf(0.95, 7)
pass_chance = {}
for noise in (0.10, 0.03):
    trials = log_k + noise * rng.standard_normal((40000, 9))
    misfit = np.sum((trials @ remove_fit)**2, axis=1) / noise**2
    simulated = np.mean(misfit < limit)
    predicted = ncx2.cdf(limit, 7, np.sum(residual**2) / noise**2)
    assert abs(simulated - predicted) < 0.015
    pass_chance[noise] = predicted

# ---------- longer wires ----------
far = 500.0
k_far = k_wire(far)
k_far_power = np.exp(np.polyval(fit, np.log(far)))
assert k_far_power / k_far > 1.5
length_small_slope = brentq(lambda z: local_slope(k_wire, z) - 0.05, 20, 1000)
assert abs(length_small_slope / (lam * (1 / 0.05 - 1)) - 1) < 1e-3

# ---------- interface resistance ----------
interface = 5e-16              # ohm m^2 for each end, rough
contact_each = interface / resistivity * 1e9
contact_total = 2 * contact_each


def k_contact(length, path=lam):
    barrier = 1 / (1 + contact_each / path)
    return length / path * two_flux_transmission(length, path, barrier)


slope_contact = local_slope(k_contact, 20.0)
assert abs(slope_contact - (lam + contact_total) / (20 + lam + contact_total)) < 1e-4
third_contact = brentq(lambda z: local_slope(k_contact, z) - 1 / 3, 5, 200)
assert abs(third_contact - 2 * (lam + contact_total)) < 0.02
short_path = 1.0
slope_short = local_slope(lambda z: k_contact(z, short_path),
                          2 * (short_path + contact_total))
assert abs(slope_short - 1 / 3) < 1e-3


# ---------- parallel carrier groups ----------
def k_parallel(length, bulk, paths):
    return np.sum(bulk * length / (length + paths))


spin_paths = np.array([14.0, 6.0])                  # nm, rough asymmetry
spin_bulk = k_inf * spin_paths / spin_paths.sum()   # equal mode numbers
slope_spin = local_slope(lambda z: k_parallel(z, spin_bulk, spin_paths), 20.0)
weights = spin_bulk * 20 / (20 + spin_paths)
assert abs(slope_spin - np.average(spin_paths / (20 + spin_paths),
                                   weights=weights)) < 1e-4

k_lattice, lam_lattice = 10.0, 5.0                  # W/(m K), nm, rough
pair_bulk = np.array([k_inf, k_lattice])
pair_paths = np.array([lam, lam_lattice])
slope_no_exchange = local_slope(lambda z: k_parallel(z, pair_bulk, pair_paths), 20.0)
slope_full_exchange = local_slope(
    lambda z: z / (z / pair_bulk.sum() + 1 / np.sum(pair_bulk / pair_paths)), 20.0)

# ---------- sideways loss, thermoelectric term, modes ----------
side_conductance = 1.0                              # W/(m K), rough
healing = np.sqrt(k_inf * side**2 / side_conductance) * 1e9
ratio = lengths[-1] / healing
delivered = ratio / np.sinh(ratio)
nodes = 400
h = 1 / nodes
fin = (np.diag(np.full(nodes - 1, 2 + (ratio * h)**2))
       - np.diag(np.ones(nodes - 2), 1) - np.diag(np.ones(nodes - 2), -1))
source = np.zeros(nodes - 1)
source[0] = 1
assert abs(np.linalg.solve(fin, source)[-1] / h - delivered) < 1e-4
seebeck = 30e-6                                     # V/K, rough magnitude
thermoelectric = seebeck**2 / lorenz
ballistic = k_inf / (lam * 1e-9)                    # W/(m^2 K)
heat_quantum = np.pi**2 * const.k**2 * temperature / (3 * const.h)
modes = ballistic * side**2 / heat_quantum
localization = modes * lam * 1e-3                   # micrometre, order only


# ---------- genuine anomalous growth, reduced units ----------
def k_spectrum(length, cap=np.inf):
    """Integrate over frequency w = exp(-s), with path w**(-3/2)."""
    rate = 1 / length + 1 / cap
    return quad(lambda s: np.exp(-s) / (np.exp(-1.5 * s) + rate), 0, 60,
                limit=400, epsrel=1e-10)[0]


slope_anomalous = {z: local_slope(k_spectrum, z) for z in (1e3, 1e6, 1e9)}
assert abs(slope_anomalous[1e9] - 1 / 3) < 1e-3
prefactor = (2 * np.pi / 3) / np.sin(2 * np.pi / 3)
assert abs(k_spectrum(1e9) / (prefactor * 1e3) - 1) < 2e-3
slope_capped = local_slope(lambda z: k_spectrum(z, 1e3), 1e6)
assert abs(slope_capped) < 1e-3

# ---------- output ----------
print(f"Temperature: {temperature:.0f} K")
print(f"Resistivity (rough): {resistivity * 1e8:.1f} uohm cm")
print(f"Collision path Lambda (rough): {Lambda:.1f} nm")
print(f"Backscattering path lam: {lam:.1f} nm")
print(f"Line width and height: {side * 1e9:.0f} nm")
print(f"Lorenz number: {lorenz:.4e} W ohm/K^2")
print(f"Long-length conductivity k_inf: {k_inf:.2f} W/(m K)")
for length, value in zip(lengths, k_data):
    print(f"k at L = {length:.2f} nm: {value:.2f} W/(m K)")
print(f"Local slope at L = 2 lam: {slope_mid:.5f}")
print(f"Curvature of ln k at L = 2 lam: {curvature:.4f}")
print(f"1D random flights, L = 4 Lambda, transmission: {flight_1d:.4f}")
print(f"Fitted exponent, nine lengths: {fit[0]:.4f}")
print(f"Fitted exponent, dense window: {dense_fit:.4f}")
print(f"Weighted mean of local slopes: {averaged_slope:.4f}")
print(f"R squared of nine-length fit: {r_squared:.4f}")
print(f"Largest residual in ln k: {np.max(abs(residual)):.4f}")
print(f"Power law passes, 10% noise: {100 * pass_chance[0.10]:.1f} %")
print(f"Power law passes, 3% noise: {100 * pass_chance[0.03]:.1f} %")
print(f"Saturating k at {far:.0f} nm: {k_far:.2f} W/(m K)")
print(f"Power-law k at {far:.0f} nm: {k_far_power:.2f} W/(m K)")
print(f"Ratio of the two at {far:.0f} nm: {k_far_power / k_far:.2f}")
print(f"Length where slope is 0.05: {length_small_slope:.1f} nm")
print(f"3D transmission, L = 8 Lambda/3: {slab_mid:.4f}")
print(f"3D random-flight transmission: {flight_3d:.4f}")
print(f"3D slope at L = 8 Lambda/3: {slope_3d_fine:.4f}")
print(f"3D slope shift, mesh doubled: {slope_3d_fine - slope_3d:.1e}")
print(f"Interface resistance, each (rough): {interface * 1e15:.1f} fohm m^2")
print(f"Contact length, both ends: {contact_total:.1f} nm")
print(f"Slope at 20 nm with contacts: {slope_contact:.4f}")
print(f"Length of slope 1/3 with contacts: {third_contact:.1f} nm")
print(f"Slope, lam = 1 nm with contacts, L = 22 nm: {slope_short:.4f}")
print(f"Spin paths (rough): {spin_paths[0]:.0f} and {spin_paths[1]:.0f} nm")
print(f"Slope at 20 nm, two spin channels: {slope_spin:.4f}")
print(f"Lattice k and path (rough): {k_lattice:.0f} W/(m K), {lam_lattice:.0f} nm")
print(f"Slope at 20 nm, lattice, no exchange: {slope_no_exchange:.4f}")
print(f"Slope at 20 nm, lattice, full exchange: {slope_full_exchange:.4f}")
print(f"Side conductance (rough): {side_conductance:.1f} W/(m K)")
print(f"Thermal healing length: {healing:.0f} nm")
print(f"Heat lost from far end, longest line, no temperature drops at ends: {100 * (1 - delivered):.1f} %")
print(f"Seebeck magnitude (rough): {seebeck * 1e6:.0f} uV/K")
print(f"Thermoelectric reduction of k, from zero field to zero current: {100 * thermoelectric:.1f} %")
print(f"Conducting modes, spin counted: {modes:.0f}")
print(f"Localization length, order only: {localization:.0f} um")
for length, value in slope_anomalous.items():
    print(f"Anomalous slope, reduced L = {length:.0e}: {value:.4f}")
print(f"Capped slope, reduced L = 1e+06, cap 1e+03: {slope_capped:.1e}")
print("checks complete")
```

Output:

```
Temperature: 300 K
Resistivity (rough): 10.0 uohm cm
Collision path Lambda (rough): 7.5 nm
Backscattering path lam: 10.0 nm
Line width and height: 20 nm
Lorenz number: 2.4430e-08 W ohm/K^2
Long-length conductivity k_inf: 73.29 W/(m K)
k at L = 6.32 nm: 28.39 W/(m K)
k at L = 8.43 nm: 33.53 W/(m K)
k at L = 11.25 nm: 38.80 W/(m K)
k at L = 15.00 nm: 43.97 W/(m K)
k at L = 20.00 nm: 48.86 W/(m K)
k at L = 26.67 nm: 53.30 W/(m K)
k at L = 35.57 nm: 57.21 W/(m K)
k at L = 47.43 nm: 60.53 W/(m K)
k at L = 63.25 nm: 63.28 W/(m K)
Local slope at L = 2 lam: 0.33333
Curvature of ln k at L = 2 lam: -0.2222
1D random flights, L = 4 Lambda, transmission: 0.3336
Fitted exponent, nine lengths: 0.3444
Fitted exponent, dense window: 0.3424
Weighted mean of local slopes: 0.3424
R squared of nine-length fit: 0.9604
Largest residual in ln k: 0.0866
Power law passes, 10% noise: 83.9 %
Power law passes, 3% noise: 1.7 %
Saturating k at 500 nm: 71.85 W/(m K)
Power-law k at 500 nm: 139.44 W/(m K)
Ratio of the two at 500 nm: 1.94
Length where slope is 0.05: 190.0 nm
3D transmission, L = 8 Lambda/3: 0.3263
3D random-flight transmission: 0.3269
3D slope at L = 8 Lambda/3: 0.3465
3D slope shift, mesh doubled: -6.1e-06
Interface resistance, each (rough): 0.5 fohm m^2
Contact length, both ends: 10.0 nm
Slope at 20 nm with contacts: 0.5000
Length of slope 1/3 with contacts: 40.0 nm
Slope, lam = 1 nm with contacts, L = 22 nm: 0.3333
Spin paths (rough): 14 and 6 nm
Slope at 20 nm, two spin channels: 0.3468
Lattice k and path (rough): 10 W/(m K), 5 nm
Slope at 20 nm, lattice, no exchange: 0.3146
Slope at 20 nm, lattice, full exchange: 0.3086
Side conductance (rough): 1.0 W/(m K)
Thermal healing length: 171 nm
Heat lost from far end, longest line, no temperature drops at ends: 2.2 %
Seebeck magnitude (rough): 30 uV/K
Thermoelectric reduction of k, from zero field to zero current: 3.7 %
Conducting modes, spin counted: 10325
Localization length, order only: 103 um
Anomalous slope, reduced L = 1e+03: 0.3634
Anomalous slope, reduced L = 1e+06: 0.3361
Anomalous slope, reduced L = 1e+09: 0.3336
Capped slope, reduced L = 1e+06, cap 1e+03: 3.6e-04
checks complete
```
